# Principal layers in screened KKR and the linear-time recursion for diagonal blocks: a numerical check

```python
# Screened KKR for a stack of planes, s channel, Hartree atomic units.
# Under test: with M = 1/dt - Gr (dt = t - tr, Gr = structural Green function of a
# repulsive reference crystal at fixed k_parallel), Gr_n decays like z0^n; grouping p
# planes per principal layer and dropping blocks |I-J|>=2 gives a block tridiagonal
# matrix (D_I, U_I=M[I,I+1], L_I=M[I+1,I]) whose inverse tau has diagonal blocks
#   X_1=D_1, X_I=D_I-L_{I-1} X_{I-1}^-1 U_{I-1},
#   tau_II = X_I^-1 + X_I^-1 U_I tau_{I+1,I+1} L_I X_I^-1 = (X_I+Y_I-D_I)^-1,
# in time linear in the number of layers.  G = dt^-1 tau dt^-1 - dt^-1.
# Symbols: kappa=sqrt(2E), g_n free plane-to-plane constants, G = g + g t G.
import numpy as np, time
from numpy.linalg import inv, det, norm
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz
from scipy.constants import physical_constants as pc

def c(z): return f"{z.real:+.6f}{z.imag:+.6f}i"
def sym_toeplitz(v): return toeplitz(v, v)
a = d = 4.0; R = 2.0; E = 0.15 + 0.02j; Vr, VA, VB = 2.0, -0.1, -0.3
area = a * a; kappa = np.sqrt(2 * E); kpar = np.array([0.10, 0.05]) * 2 * np.pi / a
eV = pc['Hartree energy in eV'][0]; ang = pc['Bohr radius'][0] * 1e10
print(f"a = d = {a} bohr, R = {R} bohr, Vr = {Vr} Ha, VA = {VA} Ha, VB = {VB} Ha")
print(f"E = {c(E)} Ha = {c(E*eV)} eV")
print(f"kappa = {c(kappa)} 1/bohr, kpar = ({kpar[0]:.6f}, {kpar[1]:.6f}) 1/bohr")

def t_formula(V):
    mu = np.sqrt(2 * (E - V)); Lg = mu / np.tan(mu * R)
    return np.exp(-1j*kappa*R) * (Lg*np.sin(kappa*R)/kappa - np.cos(kappa*R)) / (Lg - 1j*kappa)
def t_integral(V):  # radial integration of t = int j0 2V R0 r^2 dr
    f = lambda r, y: [y[1], 2*(V - E)*y[0], np.sin(kappa*r)/kappa*2*V*y[0]]
    y = solve_ivp(f, [0, R], np.array([0, 1, 0], complex), method='DOP853',
                  rtol=1e-12, atol=1e-14).y[:, -1]
    return y[2] / ((y[1] - 1j*kappa*y[0]) * np.exp(1j*kappa*R))
for V in (Vr, VA, VB): assert abs(t_formula(V) - t_integral(V)) < 1e-8
tr, tA, tB = t_formula(Vr), t_formula(VA), t_formula(VB)
print(f"tr = {c(tr)}, tA = {c(tA)}, tB = {c(tB)} bohr")

# free constants from the real-space definition
N, buf = 24, 18; Ntot = N + 2 * buf
m = np.arange(-220, 221) * a
x, y = [v.ravel() for v in np.meshgrid(m, m)]
phase = np.exp(1j * (kpar[0]*x + kpar[1]*y)); r2 = x*x + y*y
g_dir = np.zeros(Ntot, complex)
for n in range(Ntot):
    rho = np.sqrt(r2 + (n*d)**2); ok = rho > 0
    g_dir[n] = -np.sum(phase[ok] * np.exp(1j*kappa*rho[ok]) / rho[ok])
# plane-wave form
mg = np.arange(-8, 9) * 2 * np.pi / a
gx, gy = [v.ravel() for v in np.meshgrid(mg, mg)]
K = np.sqrt(kappa**2 - (kpar[0]+gx)**2 - (kpar[1]+gy)**2)
AG = -2j*np.pi/(area*K); q = np.exp(1j*K*d); i0 = np.argmin(gx*gx + gy*gy)
for n in (1, 2, 10, 40): assert abs(np.sum(AG*q**n) - g_dir[n]) < 1e-10
print(f"K0 = {c(K[i0])} 1/bohr, A0 = {c(AG[i0])} 1/bohr, q0 = {c(q[i0])}, |q0| = {abs(q[i0]):.6f}")
def g_symbol(w):
    w = np.atleast_1d(w)[:, None]
    return g_dir[0] + np.sum(AG*((1 - q*q)/(1 + q*q - 2*q*w) - 1), axis=1)
nz = 4096; gz = g_symbol(np.cos(2*np.pi*np.arange(nz)/nz))
Gr = np.fft.fft(gz/(1 - tr*gz)) / nz          # contour integral on the unit circle
gmat = sym_toeplitz(g_dir)
def dense_G(tvec, g=gmat): return np.linalg.solve(np.eye(len(tvec)) - g*tvec[None, :], g)
Gr_slab = dense_G(np.full(Ntot, tr)); mid = Ntot // 2
for n in range(13): assert abs(Gr_slab[mid, mid+n] - Gr[n]) < 1e-10
for n in range(8):
    print(f"n={n}: g_n = {c(g_dir[n])}, Gr_n = {c(Gr[n])}, |Gr_n| = {abs(Gr[n]):.3e} 1/bohr")
# decay factor from the complex root of 1/tr = g(z)
q0 = q[i0]; w = (1 + q0*q0 - AG[i0]*(1 - q0*q0)/(1/tr - g_dir[0] + AG[i0]))/(2*q0)
print(f"root estimate from the open channel alone: w = {c(w)}")
for _ in range(40):
    w += (1/tr - g_symbol(w)[0]) / np.sum(AG*(1 - q*q)*2*q/(1 + q*q - 2*q*w)**2)
z0 = w + np.sqrt(w*w - 1)
if abs(z0) > 1: z0 = 1/z0
rho0 = abs(z0); ratio = Gr_slab[mid, mid+8]/Gr_slab[mid, mid+7]
assert abs(ratio/z0 - 1) < 1e-4 and rho0 < 0.5*abs(q0)
print(f"w0 = {c(w)}, z0 = {c(z0)}, rho = {rho0:.6f}, slab Gr_8/Gr_7 = {c(ratio)}")
ls, lf = -d/np.log(rho0), -d/np.log(abs(q0))
print(f"decay length screened = {ls:.4f} bohr = {ls*ang:.4f} angstrom, free = {lf:.3f} bohr")

# grouping of planes, by enumeration
for p in (1, 2, 3, 4):
    i = np.arange(24); dist = abs(i[:, None] - i); lay = abs(i[:, None]//p - i//p)
    assert dist[lay >= 2].min() == p + 1 and dist[lay <= 1].max() == 2*p - 1

count = {'inv': 0, 'mul': 0}
def sweep(D, U, L):
    P = len(D); Xi = [inv(D[0])]; XU = []; count['inv'] += 1
    for I in range(1, P):
        XU.append(Xi[-1] @ U[I-1]); Xi.append(inv(D[I] - L[I-1] @ XU[-1]))
        count['inv'] += 1; count['mul'] += 2
    T = [None]*P; T[-1] = Xi[-1]
    for I in range(P-2, -1, -1):
        T[I] = Xi[I] + XU[I] @ (T[I+1] @ (L[I] @ Xi[I])); count['mul'] += 3
    return T, Xi
def two_sided(D, U, L):
    P = len(D); X = [D[0]]; Y = [D[-1]]
    for I in range(1, P): X.append(D[I] - L[I-1] @ inv(X[-1]) @ U[I-1])
    for I in range(P-2, -1, -1): Y.insert(0, D[I] - U[I] @ inv(Y[0]) @ L[I])
    return [inv(X[I] + Y[I] - D[I]) for I in range(P)]
def split(M, sizes):
    e = np.concatenate([[0], np.cumsum(sizes)]); s = [slice(e[I], e[I+1]) for I in range(len(sizes))]
    return ([M[u, u] for u in s], [M[s[I], s[I+1]] for I in range(len(s)-1)],
            [M[s[I+1], s[I]] for I in range(len(s)-1)], s)
def truncate(M, sizes):
    lab = np.repeat(np.arange(len(sizes)), sizes)
    return M * (abs(lab[:, None] - lab) <= 1)

# generic non-symmetric blocks of unequal size against dense inversion
rng = np.random.default_rng(1); sizes = [2, 3, 2, 4, 3, 2, 3]; n = sum(sizes)
Mr = truncate(rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n)), sizes)
D, U, L, s = split(Mr, sizes); T, Xi = sweep(D, U, L); T2 = two_sided(D, U, L); Mi = inv(Mr)
worst = 0.0
for I in range(len(sizes)):
    worst = max(worst, norm(T[I] - Mi[s[I], s[I]]), norm(T2[I] - Mi[s[I], s[I]]),
                norm(Xi[I] - inv(Mr[:s[I].stop, :s[I].stop])[s[I], s[I]]))
    if I + 1 < len(sizes):
        worst = max(worst, norm(-Xi[I] @ U[I] @ T[I+1] - Mi[s[I], s[I+1]]),
                    norm(-T[I+1] @ L[I] @ Xi[I] - Mi[s[I+1], s[I]]))
assert worst < 1e-9*norm(Mi)
assert abs(np.prod([det(v) for v in Xi])*det(Mr) - 1) < 1e-9
print(f"random blocks: largest deviation from dense inverse = {worst:.1e}")

# stack: 6 empty, 12 alternating A,B, 6 empty, embedded in the reference
t = np.array([0]*6 + [tA, tB]*6 + [0]*6, complex); dt = t - tr
embed = lambda tv: np.concatenate([np.full(buf, tr), tv, np.full(buf, tr)])
G_ex = dense_G(embed(t))[buf:buf+N, buf:buf+N]
tau_ex = np.diag(dt) + dt[:, None]*G_ex*dt[None, :]
M = np.diag(1/dt) - sym_toeplitz(Gr[:N])
assert np.abs(inv(M) - tau_ex).max() < 1e-9
print(f"1/dt: empty {c(1/dt[0])}, A {c(1/dt[6])}, B {c(1/dt[7])} 1/bohr")
errG = {}; diagG = {}
for p in (1, 2, 3, 4, 6, 8):
    sz = [p]*(N//p); Mt = truncate(M, sz); D, U, L, s = split(Mt, sz)
    T, Xi = sweep(D, U, L); td = np.concatenate([np.diag(v) for v in T])
    assert np.abs(td - np.diag(inv(Mt))).max() < 1e-10
    diagG[p] = td/dt**2 - 1/dt; errG[p] = np.abs(diagG[p] - np.diag(G_ex)).max()
    eps = 2*np.sum(np.abs(Gr[p+1:N])); nt = norm(inv(Mt), 2); et = norm(inv(Mt) - tau_ex, 2)
    assert norm(M - Mt, 2) <= eps
    if p >= 6: assert nt*eps < 1
    if nt*eps < 1:
        bound = nt*nt*eps/(1 - nt*eps); assert et <= bound; bs = f"{bound:.2e} bohr"
    else: bs = "not applicable"
    print(f"p={p}: eps = {eps:.2e} 1/bohr, |tau| = {nt:.2f} bohr, |dtau| = {et:.2e} bohr, bound {bs}")
    print(f"     max error of diagonal G = {errG[p]:.2e} 1/bohr")
    if p == 2:
        X2 = inv(Xi[1])
        print(f"     D_1: 11 {c(D[0][0,0])}, 12 {c(D[0][0,1])} 1/bohr")
        print(f"     X_2: 11 {c(X2[0,0])}, 12 {c(X2[0,1])}, 22 {c(X2[1,1])} 1/bohr")
    if p == 6:  # two layers involve no truncation: X_2^-1 is tau of the cut system
        tc = t.copy(); tc[12:] = tr; Gc = dense_G(embed(tc))[buf+6:buf+12, buf+6:buf+12]
        dev = np.abs(Xi[1] - (np.diag(dt[6:12]) + dt[6:12, None]*Gc*dt[None, 6:12])).max()
        assert dev < 1e-9
        print(f"     X_2^-1 against dense KKR of the cut stack: {dev:.1e} bohr")
rate = (errG[8]/errG[2])**(1/6)
assert 0.4*rho0 < rate < 1.5*rho0   # not exactly rho0: tau across the p+1 planes of a dropped pair also decays with p
print(f"error ratio per added plane, p=2 to 8: {rate:.4f}")
for i in (2, 6, 11, 12):
    print(f"plane {i+1}: G exact {c(G_ex[i,i])}, p=2 {c(diagG[2][i])}, p=6 {c(diagG[6][i])} 1/bohr")
G_bad = dense_G(embed(t), truncate(gmat, [6]*(Ntot//6)))[buf:buf+N, buf:buf+N]
err_bad = np.abs(np.diag(G_bad - G_ex)).max(); assert err_bad > 50*errG[6]
print(f"same truncation (p=6) on unscreened g: max error = {err_bad:.3e} 1/bohr")

# thick homogeneous B stack: bulk limit and measured time
p = 8; big = np.eye(2*p)/(tB - tr) - sym_toeplitz(Gr[:2*p])
def timed(f, rep):
    best = 1e9
    for _ in range(rep):
        t0 = time.perf_counter(); out = f(); best = min(best, time.perf_counter() - t0)
    return best, out
run = lambda P: sweep([big[:p, :p]]*P, [big[:p, p:]]*(P-1), [big[p:, :p]]*(P-1))[0]
t1, _ = timed(lambda: run(250), 7); t2, T = timed(lambda: run(2000), 3)
G_mid = T[1000][p//2, p//2]/(tB - tr)**2 - 1/(tB - tr); G_bulk = np.mean(gz/(1 - tB*gz))
assert abs(G_mid - G_bulk) < 1e-3   # limited by the p=8 truncation
print(f"B crystal: G mid of {2000*p} planes {c(G_mid)}, bulk k_z integral {c(G_bulk)} 1/bohr")
print(f"difference = {abs(G_mid - G_bulk):.1e} 1/bohr")
count['inv'] = count['mul'] = 0; run(2000)
print(f"2000 layers: {count['inv']} inversions, {count['mul']} block products")
def dense_time(n):
    A = np.eye(n)/(tB - tr) - sym_toeplitz(Gr[:n]); return timed(lambda: inv(A), 2)[0]
s1, s2 = dense_time(300), dense_time(900)
e_rec, e_den = np.log(t2/t1)/np.log(8), np.log(s2/s1)/np.log(3)
assert 0.7 < e_rec < 1.3 and e_den > 2.0
print(f"recursion: {250*p} planes {t1:.4f} s, {2000*p} planes {t2:.4f} s, exponent {e_rec:.2f}")
print(f"dense: 300 planes {s1:.4f} s, 900 planes {s2:.4f} s, exponent {e_den:.2f}")
print("all good")
```

Running it gives:

```
a = d = 4.0 bohr, R = 2.0 bohr, Vr = 2.0 Ha, VA = -0.1 Ha, VB = -0.3 Ha
E = +0.150000+0.020000i Ha = +4.081708+0.544228i eV
kappa = +0.548933+0.036434i 1/bohr, kpar = (0.157080, 0.078540) 1/bohr
tr = +0.942909-1.043849i, tA = -0.479953-0.108856i, tB = -0.962306-1.259383i bohr
K0 = +0.520226+0.038445i 1/bohr, A0 = -0.055481-0.750762i 1/bohr, q0 = -0.418675+0.748299i, |q0| = 0.857461
n=0: g_n = +0.728419-0.222774i, Gr_n = -0.359573-0.709807i, |Gr_n| = 7.957e-01 1/bohr
n=1: g_n = +0.581381+0.272565i, Gr_n = +0.034695-0.285354i, |Gr_n| = 2.875e-01 1/bohr
n=2: g_n = -0.449091+0.323552i, Gr_n = -0.011043+0.054555i, |Gr_n| = 5.566e-02 1/bohr
n=3: g_n = -0.054098-0.471508i, Gr_n = +0.003218-0.011082i, |Gr_n| = 1.154e-02 1/bohr
n=4: g_n = +0.375478+0.156927i, Gr_n = -0.000850+0.002223i, |Gr_n| = 2.380e-03 1/bohr
n=5: g_n = -0.274631+0.215269i, Gr_n = +0.000213-0.000443i, |Gr_n| = 4.912e-04 1/bohr
n=6: g_n = -0.046104-0.295634i, Gr_n = -0.000051+0.000087i, |Gr_n| = 1.013e-04 1/bohr
n=7: g_n = +0.240525+0.089275i, Gr_n = +0.000012-0.000017i, |Gr_n| = 2.091e-05 1/bohr
root estimate from the open channel alone: w = -2.636776+0.211879i
w0 = -2.517742+0.191454i, z0 = -0.205636-0.017028i, rho = 0.206340, slab Gr_8/Gr_7 = -0.205636-0.017028i
decay length screened = 2.5345 bohr = 1.3412 angstrom, free = 26.011 bohr
random blocks: largest deviation from dense inverse = 6.0e-15
1/dt: empty -0.476530-0.527544i, A -0.490854-0.322551i, B -0.518243+0.058628i 1/bohr
p=1: eps = 1.40e-01 1/bohr, |tau| = 12.71 bohr, |dtau| = 1.10e+01 bohr, bound not applicable
     max error of diagonal G = 8.67e-01 1/bohr
p=2: eps = 2.91e-02 1/bohr, |tau| = 12.31 bohr, |dtau| = 8.10e-01 bohr, bound 6.86e+00 bohr
     max error of diagonal G = 7.60e-02 1/bohr
     D_1: 11 -0.116957+0.182264i, 12 -0.034695+0.285354i 1/bohr
     X_2: 11 -0.483323+0.390492i, 12 +0.040126+0.250153i, 22 -0.132126+0.188018i 1/bohr
p=3: eps = 6.00e-03 1/bohr, |tau| = 12.24 bohr, |dtau| = 1.66e-01 bohr, bound 9.69e-01 bohr
     max error of diagonal G = 1.28e-02 1/bohr
p=4: eps = 1.24e-03 1/bohr, |tau| = 12.21 bohr, |dtau| = 3.63e-02 bohr, bound 1.87e-01 bohr
     max error of diagonal G = 1.96e-03 1/bohr
p=6: eps = 5.27e-05 1/bohr, |tau| = 12.21 bohr, |dtau| = 8.24e-04 bohr, bound 7.86e-03 bohr
     max error of diagonal G = 3.75e-05 1/bohr
     X_2^-1 against dense KKR of the cut stack: 7.2e-15 bohr
p=8: eps = 2.24e-06 1/bohr, |tau| = 12.21 bohr, |dtau| = 2.95e-05 bohr, bound 3.34e-04 bohr
     max error of diagonal G = 1.30e-06 1/bohr
error ratio per added plane, p=2 to 8: 0.1605
plane 3: G exact +0.850839+0.014384i, p=2 +0.832450+0.024474i, p=6 +0.850834+0.014384i 1/bohr
plane 7: G exact +0.494468-0.350632i, p=2 +0.449792-0.393403i, p=6 +0.494455-0.350622i 1/bohr
plane 12: G exact +0.201739-0.121499i, p=2 +0.173584-0.114114i, p=6 +0.201745-0.121488i 1/bohr
plane 13: G exact +0.330390-0.410215i, p=2 +0.290608-0.474974i, p=6 +0.330366-0.410189i 1/bohr
same truncation (p=6) on unscreened g: max error = 1.849e-01 1/bohr
B crystal: G mid of 16000 planes +0.110584-0.571367i, bulk k_z integral +0.110584-0.571367i 1/bohr
difference = 1.5e-07 1/bohr
2000 layers: 2000 inversions, 9995 block products
recursion: 2000 planes 0.0050 s, 16000 planes 0.0414 s, exponent 1.02
dense: 300 planes 0.0106 s, 900 planes 0.1875 s, exponent 2.62
all good
```
